**Vacancy transport from a weighted tracer–zinc subtraction**

The program evaluates \(P_V=(D^*-f_IP_I)/f_V\), where \(P_I\) and \(P_V\) are interstitial and vacancy transport coefficients, \(D^*\) is the tracer diffusivity, and \(f_I,f_V\) are correlation factors. It asserts that random-walk simulations agree with \(f_V=1/2\) and \(f_I=8/11\) within 1.5%. It also asserts agreement within 1.5% between the reduced zinc equation and a three-species kick-out model, and within 1% between the reduced equation at \(c_m=0.01\) and its small-concentration law. Random sampling of the extraction must reproduce the linear error formula within 5% at four vacancy shares. For the synthetic data, the output gives \(P_V=1.17\times10^{-15}\) cm²/s with a 39% random error, although the tracer input has an error of 5% and the inferred \(P_I\) one of 15%. The relative error reaches 100% when vacancies supply about 14% of tracer diffusion. Further runs show that slow zinc supply, stored interstitials and a small furnace offset can shift the result appreciably.

## Program and output

```python
"""Vacancy part of silicon self-diffusion from tracer and zinc data.

Result under test:
    P_V = (D_tracer - f_I P_I) / f_V
    r_V = sqrt(r_tracer^2 + (1-s)^2 r_I^2) / s,  s = 1 - f_I P_I/D_tracer
P_I, P_V : equilibrium defect fraction times defect diffusivity, cm2/s
f_I, f_V : tracer correlation factors;  r : relative standard errors
P_I comes from the mid-plane zinc level of a plate (kick-out reaction).
Scaled zinc variables: c = substitutional zinc / its solubility,
tau = 4 P_I N0 t / (solubility * thickness^2), position 0 (middle) to 1.
All example data are round synthetic inputs, not measurements.
"""
from fractions import Fraction
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

rng = np.random.default_rng(12345)
BONDS = np.array([(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)])


def diamond_neighbours(cells=3):
    """Neighbour table; first half of the sites is one sublattice."""
    period = 4 * cells
    basis = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
    first = [tuple(4 * np.array(cell) + np.array(b))
             for cell in np.ndindex(cells, cells, cells) for b in basis]
    second = [tuple((np.array(p) + 1) % period) for p in first]
    sites = first + second
    index = {tuple(int(v) for v in p): i for i, p in enumerate(sites)}
    table = np.empty((len(sites), 4), dtype=int)
    for i, p in enumerate(sites):
        sign = 1 if i < len(first) else -1
        for k, bond in enumerate(BONDS):
            q = (np.array(p) + sign * bond) % period
            table[i, k] = index[tuple(int(v) for v in q)]
    return table


def simulate_vacancy(table, copies=2000, hops=4000):
    """Sum of squared atom displacements per squared vacancy path."""
    half = len(table) // 2
    moved = np.zeros((copies, len(table), 3), dtype=np.int32)
    row = np.arange(copies)
    hole = np.zeros(copies, dtype=int)
    totals = []
    for _ in range(2):
        for _ in range(hops):
            k = rng.integers(4, size=copies)
            source = table[hole, k]
            sign = 1 if hole[0] < half else -1
            moved[row, hole] = moved[row, source] - sign * BONDS[k]
            moved[row, source] = 0
            hole = source
        totals.append(float(np.sum(moved.astype(float)**2)))
    return (totals[1] - totals[0]) / (copies * hops * 3)


def simulate_interstitial(table, copies=4000, hops=1600):
    """First sublattice: host atoms; second: tetrahedral sites."""
    half = len(table) // 2
    moved = np.zeros((copies, len(table), 3), dtype=np.int32)
    row = np.arange(copies)
    place = np.full(copies, half)
    totals = []
    for _ in range(2):
        for _ in range(hops):
            k = rng.integers(4, size=copies)
            k_out = (k + 1 + rng.integers(3, size=copies)) % 4
            host = table[place, k]
            target = table[host, k_out]
            pushed = moved[row, host]
            moved[row, host] = moved[row, place] - BONDS[k]
            moved[row, place] = 0
            moved[row, target] = pushed + BONDS[k_out]
            place = target
        totals.append(float(np.sum(moved.astype(float)**2)))
    return (totals[1] - totals[0]) / (copies * hops * 8)


# Correlation factors from the lattice Green-function relations
h_V = Fraction(1, 4) * Fraction(4, 3)
f_V_exact = (1 - h_V) / (1 + h_V)
h_I = Fraction(1, 4) / (1 - Fraction(1, 12))
f_I_exact = Fraction(6, 8) * (1 - h_I / 9)
f_V, f_I = float(f_V_exact), float(f_I_exact)
neighbours = diamond_neighbours()
f_V_sim = simulate_vacancy(neighbours)
f_I_sim = simulate_interstitial(neighbours)
# sampling error is a few tenths of a per cent, plus finite-cell error
assert abs(f_V_sim / f_V - 1) < 0.015
assert abs(f_I_sim / f_I - 1) < 0.015


def second_difference(inner, wall, step):
    """Mirror plane at the first node, fixed value at the wall."""
    full = np.concatenate((inner[1:2], inner, [wall]))
    return np.diff(full, 2) / step**2


def reduced_history(vacancy_ratio=0.0, nodes=400, start=3e-4):
    """Return log c_mid and log tau for interstitial-controlled zinc."""
    step = 1 / nodes

    def rate(_, log_c):
        c = np.exp(log_c)
        potential = -1 / c + vacancy_ratio * c
        wall = -1 + vacancy_ratio
        return second_difference(potential, wall, step) / c

    def finished(_, log_c):
        return log_c[0] - np.log(0.25)
    finished.terminal = True
    run = solve_ivp(rate, (0, 1), np.full(nodes, np.log(start)),
                    method="LSODA", lband=1, uband=1, events=finished,
                    first_step=1e-14, rtol=1e-6, atol=1e-7)
    assert run.success and len(run.t_events[0]) == 1
    keep = (run.t > 0) & (run.y[0] > np.log(0.005))
    return run.y[0][keep], np.log(run.t[keep])


def reduced_time(c, history):
    return np.exp(np.interp(np.log(c), *history))


def three_species_time(c_target, supply=1e4, store_I=1e-6,
                       store_zn=1e-6, nodes=150, speed=1e5):
    """Full kick-out kinetics: substitutional Zn, I, interstitial Zn.

    supply: zinc-interstitial transport over self-interstitial transport
    store_I, store_zn: equilibrium I and Zn_i over zinc solubility
    """
    step = 1 / nodes

    def rate(_, y):
        zn_s, inter, zn_i = y.reshape(-1, 3).T
        react = speed * (zn_i - zn_s * inter)
        out = np.empty((nodes, 3))
        out[:, 0] = react
        out[:, 1] = (second_difference(inter, 1, step) + react) / store_I
        out[:, 2] = (supply * second_difference(zn_i, 1, step)
                     - react) / store_zn
        return out.ravel()

    def finished(_, y):
        return y[0] - c_target
    finished.terminal = True
    initial = np.tile([0.0, 1.0, 0.0], nodes)
    run = solve_ivp(rate, (0, 1), initial, method="LSODA",
                    lband=3, uband=3, events=finished,
                    first_step=1e-14, rtol=1e-6, atol=1e-8)
    assert run.success and len(run.t_events[0]) == 1
    return run.t_events[0][0]


# Round synthetic example data
T = 1373.0             # K
N0 = 5.0e22            # host atoms, cm^-3
thickness = 0.1        # cm
anneal = 4200.0        # s
zn_solubility = 5.0e16  # cm^-3
zn_mid = 5.0e15        # cm^-3
D_tracer = 2.0e-15     # cm2/s
r_mid, r_sol, r_thick, r_time, r_tracer = 0.05, 0.10, 0.01, 0.02, 0.05

c_mid = zn_mid / zn_solubility
history = reduced_history()
tau = reduced_time(c_mid, history)
K = np.pi * tau / c_mid**2
K_small = np.pi * reduced_time(0.01, history) / 0.01**2
tau_coarse = reduced_time(c_mid, reduced_history(nodes=200))
tau_full = three_species_time(c_mid)
assert abs(K_small - 1) < 0.01 and abs(K - 1) > abs(K_small - 1)
assert abs(tau_coarse / tau - 1) < 0.005
assert abs(tau_full / tau - 1) < 0.015


def interstitial_transport(mid, sol, thick, time):
    return reduced_time(mid / sol, history) * sol * thick**2 / (
        4 * N0 * time)


P_I_lead = thickness**2 * zn_mid**2 / (
    4 * np.pi * N0 * zn_solubility * anneal)
P_I = interstitial_transport(zn_mid, zn_solubility, thickness, anneal)
weighted_I = f_I * P_I
difference = D_tracer - weighted_I
P_V = difference / f_V
share = difference / D_tracer
assert 0 < share < 1

exponent = np.log(reduced_time(1.1 * c_mid, history)
                  / reduced_time(c_mid / 1.1, history)) / np.log(1.21)
r_I = np.sqrt((exponent * r_mid)**2 + ((exponent - 1) * r_sol)**2
              + (2 * r_thick)**2 + r_time**2)


def vacancy_error(s):
    return np.sqrt(r_tracer**2 + (1 - s)**2 * r_I**2) / s


r_V = vacancy_error(share)
critical_share = brentq(lambda s: vacancy_error(s) - 1, 0.01, 0.9)

# Random sampling through the complete nonlinear extraction
count = 400000


def scatter(value, relative):
    return value * np.exp(relative * rng.standard_normal(count))


P_I_samples = interstitial_transport(
    scatter(zn_mid, r_mid), scatter(zn_solubility, r_sol),
    scatter(thickness, r_thick), scatter(anneal, r_time))
tracer_scale = scatter(1.0, r_tracer)
shares = (0.5, share, 0.1, 0.05)
sampled_errors = []
for s in shares:
    tracer = weighted_I / (1 - s)
    samples = (tracer * tracer_scale - f_I * P_I_samples) / f_V
    sampled = np.std(samples) / (tracer * s / f_V)
    sampled_errors.append(sampled)
    # second-order terms in the input errors give about two per cent
    assert abs(sampled / vacancy_error(s) - 1) < 0.05
P_V_samples = (D_tracer * tracer_scale - f_I * P_I_samples) / f_V
negative = np.mean(P_V_samples <= 0)

# Effects outside the simple model, all for the example's own numbers


def vacancy_change(factor_I=1.0, factor_tracer=1.0):
    changed = (factor_tracer * D_tracer
               - f_I * factor_I * P_I) / f_V
    return 100 * (changed / P_V - 1)


D_I_rough = 1e-5       # cm2/s, chosen rough magnitude
store_I = P_I * N0 / (D_I_rough * zn_solubility)
g_store = three_species_time(c_mid, store_I=store_I) / tau_full
store_zn = 0.01        # chosen Zn_i solubility over Zn_s solubility
g_supply = {ratio: three_species_time(
    c_mid, supply=ratio, store_zn=store_zn) / tau_full
    for ratio in (1000, 100)}
assert g_supply[100] > g_supply[1000] > 1
g_vac = reduced_time(c_mid, reduced_history(P_V / P_I)) / tau
offset, activation = 2.0, 4.9   # K, eV (rough)
k_eV = const.k / const.e
g_temp = np.exp(activation / k_eV * (1 / T - 1 / (T + offset)))
g_mass = np.sqrt(30 / 28)
f_other = 0.60
P_V_other = (D_tracer - f_other * P_I) / f_V
mass_dos, gap = 1.1, 0.7        # electron masses, eV (rough, hot Si)
band_density = 2e-6 * (2 * np.pi * mass_dos * const.m_e * const.k * T
                       / const.h**2)**1.5
n_i = band_density * np.exp(-gap / (2 * k_eV * T))

print(f"temperature: {T:.0f} K; host density: {N0:.1e} cm^-3")
print(f"plate: {thickness*1e4:.0f} um; zinc anneal: {anneal:.0f} s")
print(f"zinc solubility: {zn_solubility:.1e} cm^-3")
print(f"mid-plane zinc: {zn_mid:.1e} cm^-3; c_mid: {c_mid:.3f}")
print(f"tracer diffusivity: {D_tracer:.2e} cm2/s")
print(f"input errors: mid-plane Zn {100*r_mid:.0f} %,"
      f" solubility {100*r_sol:.0f} %")
print(f"input errors: thickness {100*r_thick:.0f} %,"
      f" time {100*r_time:.0f} %, tracer {100*r_tracer:.0f} %")
print(f"h_V = {h_V}; f_V = {f_V_exact}; simulated {f_V_sim:.4f}")
print(f"h_I = {h_I}; f_I = {f_I_exact} = {f_I:.4f};"
      f" simulated {f_I_sim:.4f}")
print(f"tau at c_mid: {tau:.5e}; three-species tau: {tau_full:.5e}")
print(f"surface factor K: {K:.4f}; K at c=0.01: {K_small:.4f}")
print(f"P_I without K: {P_I_lead:.3e} cm2/s")
print(f"P_I with K: {P_I:.3e} cm2/s = {P_I*1e-4:.3e} m2/s")
print(f"weighted interstitial part f_I P_I: {weighted_I:.3e} cm2/s")
print(f"vacancy tracer part f_V P_V: {difference:.3e} cm2/s")
print(f"P_V: {P_V:.3e} cm2/s = {P_V*1e-4:.3e} m2/s")
print(f"vacancy share s: {share:.4f}")
print(f"unweighted D_tracer - P_I: {D_tracer-P_I:.3e} cm2/s")
print(f"exponent n: {exponent:.3f}; error of P_I: {100*r_I:.1f} %")
print(f"amplification: tracer {1/share:.2f},"
      f" P_I {-(1-share)/share:.2f}")
print(f"error of P_V: {100*r_V:.1f} % = {r_V*P_V:.2e} cm2/s")
print(f"sampled fraction with P_V <= 0: {100*negative:.2f} %")
for s, sampled in zip(shares, sampled_errors):
    print(f"share {s:.3f}: error {100*vacancy_error(s):.1f} %,"
          f" sampled {100*sampled:.1f} %")
print(f"share at 100 % error: {critical_share:.4f}")
print(f"chosen D_I: {D_I_rough:.1e} cm2/s;"
      f" C_I_eq/Zn solubility: {store_I:.2e}")
print(f"I storage: P_I factor {g_store:.4f},"
      f" P_V change {vacancy_change(g_store):.1f} %")
print(f"chosen Zn_i/Zn_s solubility ratio: {store_zn:.3f}")
for ratio, factor in g_supply.items():
    D_zn = ratio * P_I * N0 / (store_zn * zn_solubility)
    print(f"zinc supply ratio {ratio}: D_Zn_i {D_zn:.1e} cm2/s,"
          f" P_I factor {factor:.4f}")
    print(f"  resulting P_V change: {vacancy_change(factor):.1f} %")
print(f"vacancies in zinc run: P_I factor {g_vac:.4f},"
      f" P_V change {vacancy_change(g_vac):.1f} %")
print(f"zinc furnace {offset:.0f} K too cold, E={activation:.1f} eV:"
      f" P_I factor {g_temp:.4f}")
print(f"  resulting P_V change: {vacancy_change(g_temp):.1f} %")
print(f"tracer mass bound: D factor {g_mass:.4f}, P_V change"
      f" {vacancy_change(factor_tracer=g_mass):.1f} %")
print(f"alternative f_I {f_other:.2f}: P_V {P_V_other:.3e} cm2/s")
print(f"rough hot-Si inputs: mass {mass_dos:.1f} m_e,"
      f" gap {gap:.1f} eV")
print(f"rough n_i: {n_i:.1e} cm^-3;"
      f" Zn solubility/n_i: {zn_solubility/n_i:.4f}")
print("checks complete")
```

Output:

```
temperature: 1373 K; host density: 5.0e+22 cm^-3
plate: 1000 um; zinc anneal: 4200 s
zinc solubility: 5.0e+16 cm^-3
mid-plane zinc: 5.0e+15 cm^-3; c_mid: 0.100
tracer diffusivity: 2.00e-15 cm2/s
input errors: mid-plane Zn 5 %, solubility 10 %
input errors: thickness 1 %, time 2 %, tracer 5 %
h_V = 1/3; f_V = 1/2; simulated 0.5032
h_I = 3/11; f_I = 8/11 = 0.7273; simulated 0.7302
tau at c_mid: 3.26292e-03; three-species tau: 3.27207e-03
surface factor K: 1.0251; K at c=0.01: 1.0010
P_I without K: 1.895e-15 cm2/s
P_I with K: 1.942e-15 cm2/s = 1.942e-19 m2/s
weighted interstitial part f_I P_I: 1.413e-15 cm2/s
vacancy tracer part f_V P_V: 5.875e-16 cm2/s
P_V: 1.175e-15 cm2/s = 1.175e-19 m2/s
vacancy share s: 0.2937
unweighted D_tracer - P_I: 5.779e-17 cm2/s
exponent n: 2.032; error of P_I: 14.8 %
amplification: tracer 3.40, P_I -2.40
error of P_V: 39.3 % = 4.62e-16 cm2/s
sampled fraction with P_V <= 0: 1.32 %
share 0.500: error 17.8 %, sampled 18.0 %
share 0.294: error 39.3 %, sampled 39.9 %
share 0.100: error 141.9 %, sampled 144.1 %
share 0.050: error 297.6 %, sampled 302.3 %
share at 100 % error: 0.1368
chosen D_I: 1.0e-05 cm2/s; C_I_eq/Zn solubility: 1.94e-04
I storage: P_I factor 1.0436, P_V change -10.5 %
chosen Zn_i/Zn_s solubility ratio: 0.010
zinc supply ratio 1000: D_Zn_i 1.9e-04 cm2/s, P_I factor 1.0183
  resulting P_V change: -4.4 %
zinc supply ratio 100: D_Zn_i 1.9e-05 cm2/s, P_I factor 1.2043
  resulting P_V change: -49.1 %
vacancies in zinc run: P_I factor 0.9770, P_V change 5.5 %
zinc furnace 2 K too cold, E=4.9 eV: P_I factor 1.0621
  resulting P_V change: -14.9 %
tracer mass bound: D factor 1.0351, P_V change 11.9 %
alternative f_I 0.60: P_V 1.669e-15 cm2/s
rough hot-Si inputs: mass 1.1 m_e, gap 0.7 eV
rough n_i: 1.5e+19 cm^-3; Zn solubility/n_i: 0.0034
checks complete
```
